Dear colleague,

For hard rods in one dimension, the damped cosine for the solvation force between hard walls keeps only the slowest-decaying oscillating part of the confined fluid's partition function, and takes it to be small enough to enter linearly. Here I derive the leading term that this linearization leaves out.

Rods of length $\sigma$ lie between hard walls whose facing surfaces are $D$ apart. They are in equilibrium, at temperature $T$, with a reservoir of number density $\rho$ and pressure $p$, which in one dimension is a force. With activity $z$ (an inverse length), the grand partition function is
\begin{equation}
\Xi(D)=\sum_{N\sigma\le D}\frac{z^N(D-N\sigma)^N}{N!} .
\end{equation}
For $D>\sigma$, differentiation gives $\Xi'(D)=z\,\Xi(D-\sigma)$. Since $\rho_c(D)=z\,\Xi(D-\sigma)/\Xi(D)$ is the density of rods touching a wall, the solvation force, positive for repulsion, is
\begin{equation}
f_s=kT\,\frac{\Xi'}{\Xi}-p=kT\,[\rho_c(D)-\rho_c(\infty)] .
\end{equation}

The Laplace transform of $\Xi$ is $1/(s-ze^{-s\sigma})$, so summing residues gives
\begin{equation}
\Xi(D)=\sum_j\frac{e^{s_jD}}{1+s_j\sigma},\qquad s_j=z\,e^{-s_j\sigma}.
\end{equation}
The positive root is $s_0=p/kT=\rho/(1-\rho\sigma)$. Taking moduli, $|s_j|e^{\sigma\,\mathrm{Re}\,s_j}=z$, so roots of larger modulus have smaller real part. As $\mathrm{Re}\,s_j\le|s_j|$, $s_0$ has the smallest modulus. Call the next two roots with positive imaginary part $s_1=s_0-a_0+ia_1$ and $s_2=s_0-b_0+ib_1$.

These are also bulk poles. The hard-rod direct correlation function is $c(r)=-(1-\rho|r|)/(1-\rho\sigma)^2$ for $|r|<\sigma$ and zero beyond. Its Fourier transform obeys
\begin{equation}
1-\rho\hat c(q)=P(iq)P(-iq),\qquad P(u)=1+s_0\frac{1-e^{-u\sigma}}{u}.
\end{equation}
$P(u)=0$ is the root equation with $s=s_0+u$. Hence $q=a_1+ia_0$ is a zero nearest the real axis, and it governs the decay of the bulk $h(r)$.

Now write $\Xi=e^{s_0D}(1+\epsilon)/(1+s_0\sigma)$. The slowest part of $\epsilon$ is
\begin{equation}
\epsilon_1=Ae^{-a_0D}\cos(a_1D-\phi),\qquad Ae^{-i\phi}=\frac{2(1+s_0\sigma)}{1+s_1\sigma},
\end{equation}
and the force is $f_s=kT\epsilon'/(1+\epsilon)$. Both approximations enter here: replacing $1+\epsilon$ by 1 and $\epsilon$ by $\epsilon_1$ gives the damped cosine $f_1=kT\epsilon_1'$.

Keep the denominator to first order. If $2a_0<b_0$, the leading correction is
\begin{equation}
\Delta f=-kT\epsilon_1\epsilon_1'=\frac{kTA^2}{2}e^{-2a_0D}\left[a_0(1+\cos2\theta)+a_1\sin2\theta\right],
\end{equation}
with $\theta=a_1D-\phi$. It contains a second harmonic and a non-oscillating repulsion, both with half the original decay length.

For an assumed packing fraction $\rho\sigma=0.9$, I find $a_0\sigma=0.157$, $a_1\sigma=5.71$ and $b_0\sigma=0.471$, so the condition holds. At $D=12\sigma$, in units of $kT/\sigma$:
\begin{equation}
f_1=1.36,\qquad f_1+\Delta f=1.20,\qquad f_s=1.19,
\end{equation}
the last from the finite sum for $\Xi$. The correction is $-11.6$ percent of $f_1$.

Since $\Delta f=-\epsilon_1f_1$, its size relative to $f_1$ is at most $Ae^{-a_0D}$. That bound is $26.8$ percent at this separation and falls to one percent at $D=33.0\sigma$. In this model, a fit with a single damped cosine should start beyond that separation if one-percent accuracy in this correction is required.